**VV10 gradients on moving atom-centred grids**

The program splits the VV10 nuclear gradient at fixed density matrix into G (basis functions move through a held grid), M (grid points move) and W (weights change, with both points of each pair differentiated). For a distorted water molecule in 6-31G, it asserts that G, G+M and G+M+W each agree with finite differences of the energy in which the corresponding objects move. It also asserts that the self-consistent Hartree–Fock plus VV10 gradient agrees, along one displacement direction, with differences of converged energies. The sums over atoms of W and of G+M vanish to rounding, so dropping W alone does not break translational invariance; the net force appears when M and W are both dropped. Over three grids, with errors measured against the full gradient on the same grid rather than the grid-converged one, the error from dropping both falls from 4.4e-4 to 4.5e-5 hartree/bohr, while the error from dropping W alone stays near 1.0e-2 hartree/bohr. The program asserts that this persistent error agrees within 10% with the continuum integral over the cell-function gradients; the output shows a relative gap of 8.8e-4. Further assertions cover the uniform-gas condition and the invariance of the energy when molecule and grid shift together.

## Verification by program

```python
"""
Nuclear gradient of the VV10 nonlocal correlation energy on moving grids.

Result under test (hartree atomic units):
  E = sum_i w_i n_i (beta + F_i/2),  F_i = sum_j w_j n_j Phi_ij
  dE/dR_A at fixed density matrix = basis_A + points_A + weights_A
    basis_A   : basis functions move, grid points and weights are held
    points_A  : grid points of atom A move (density and kernel distance)
    weights_A : sum_i (dw_i/dR_A) n_i (beta + F_i), both points of a pair
Dropping weights_A alone keeps the sum of forces at zero but leaves an error
that survives grid refinement. Dropping points_A and weights_A together
gives a net force and an error that both fade with grid refinement.
Symbols: n density, gamma = |grad n|^2, w quadrature weight, Phi kernel,
omega and kappa local VV10 scales, D density matrix, R nuclear positions.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.spatial.distance import cdist
from pyscf import gto, scf

C_VV, B_VV = 0.0093, 5.9
BETA = (3.0 / B_VV**2) ** 0.75 / 32.0
SYMBOLS = ["O", "H", "H"]
R0 = np.array([[0.0, 0.0, 0.0], [0.2, 1.4, 1.1], [-0.3, -1.5, 1.1]])
R_MAX = 8.0
COARSE = (12, 4)
GRIDS = [COARSE, (20, 6), (30, 8)]
N_OCC = 5


def molecule(R):
    atoms = [(s, tuple(x)) for s, x in zip(SYMBOLS, R)]
    return gto.M(atom=atoms, unit="Bohr", basis="6-31g", verbose=0)


def atomic_shells(n_rad, n_theta):
    """Offsets from the nucleus and weights of one atomic grid."""
    x, wx = np.polynomial.legendre.leggauss(n_rad)
    t = 0.5 * (x + 1.0)
    r = R_MAX * t**3
    wr = 0.5 * wx * 3.0 * R_MAX * t**2 * r**2
    z, wz = np.polynomial.legendre.leggauss(n_theta)
    phi = np.arange(2 * n_theta) * np.pi / n_theta
    s = np.sqrt(1.0 - z**2)
    unit = np.stack([np.outer(s, np.cos(phi)), np.outer(s, np.sin(phi)),
                     np.outer(z, np.ones_like(phi))], axis=-1).reshape(-1, 3)
    wa = np.repeat(wz * np.pi / n_theta, 2 * n_theta)
    offsets = (r[:, None, None] * unit[None]).reshape(-1, 3)
    return offsets, np.outer(wr, wa).ravel()


def becke(R, owner, pts):
    """Cell function of each point's owner and its total derivatives."""
    nat, npt = len(R), len(pts)
    d = pts[:, None] - R[None]
    r = np.linalg.norm(d, axis=2)
    u = d / r[:, :, None]
    moves = (owner[:, None] == np.arange(nat)).astype(float)
    cell = np.ones((nat, npt))
    dcell = np.zeros((nat, npt, nat, 3))
    for a in range(nat):
        for b in range(nat):
            if a == b:
                continue
            e = R[a] - R[b]
            dist = np.linalg.norm(e)
            e = e / dist
            mu = (r[:, a] - r[:, b]) / dist
            dmu = moves[:, :, None] * (u[:, a] - u[:, b])[:, None] / dist
            dmu[:, a] -= (u[:, a] + mu[:, None] * e) / dist
            dmu[:, b] += (u[:, b] + mu[:, None] * e) / dist
            h, dh = mu, np.ones(npt)
            for _ in range(3):
                dh = dh * 1.5 * (1.0 - h**2)
                h = 1.5 * h - 0.5 * h**3
            s, ds = 0.5 * (1.0 - h), -0.5 * dh
            dcell[a] = (dcell[a] * s[:, None, None]
                        + (cell[a] * ds)[:, None, None] * dmu)
            cell[a] = cell[a] * s
    total, k = cell.sum(0), np.arange(npt)
    p = cell[owner, k] / total
    dp = (dcell[owner, k] - p[:, None, None] * dcell.sum(0))
    return p, dp / total[:, None, None]


def make_grid(R, size):
    offsets, q = atomic_shells(*size)
    owner = np.repeat(np.arange(len(R)), len(q))
    pts = R[owner] + np.tile(offsets, (len(R), 1))
    q = np.tile(q, len(R))
    p, dp = becke(R, owner, pts)
    return pts, owner, q * p, q[:, None, None] * dp


def scales(n, gamma):
    omega = np.sqrt(C_VV * gamma**2 / n**4 + 4.0 * np.pi * n / 3.0)
    kappa = B_VV * 1.5 * np.pi * (n / (9.0 * np.pi)) ** (1.0 / 6.0)
    return omega, kappa


def pair_sums(pts, wn, omega, kappa):
    """Blocked pair pass: F, A, B and the explicit distance force T."""
    npt = len(pts)
    F, A, B = np.empty(npt), np.empty(npt), np.empty(npt)
    T = np.empty((npt, 3))
    sq = (pts**2).sum(1)
    step = max(1, 150000 // npt)
    for start in range(0, npt, step):
        i = slice(start, min(npt, start + step))
        R2 = sq[i, None] + sq - 2.0 * pts[i] @ pts.T
        g = omega[i, None] * R2 + kappa[i, None]
        gp = omega * R2 + kappa
        inv = 1.0 / (g + gp)
        phi = -1.5 * inv / (g * gp)
        dg = -phi * (1.0 / g + inv)
        dgp = -phi * (1.0 / gp + inv)
        F[i], A[i], B[i] = phi @ wn, dg @ wn, (dg * R2) @ wn
        M = (omega[i, None] * dg + omega * dgp) * wn
        T[i] = 2.0 * (M.sum(1)[:, None] * pts[i] - M @ pts)
    return F, A, B, T


def vv10(mol, D, pts, w):
    """Energy, Fock matrix and local quantities from one pair pass."""
    ao = mol.eval_gto("GTOval_sph_deriv2", pts)
    c = np.array([ao[k] @ D for k in range(4)])
    n = np.einsum("ip,ip->i", ao[0], c[0])
    gn = 2.0 * np.einsum("xip,ip->xi", ao[1:4], c[0])
    gamma = (gn**2).sum(0)
    om, ka = scales(n, gamma)
    F, A, B, T = pair_sums(pts, w * n, om, ka)
    om_n = (-4.0 * C_VV * gamma**2 / n**5 + 4.0 * np.pi / 3.0) / (2.0 * om)
    om_g = C_VV * gamma / (n**4 * om)
    fn = BETA + F + n * (A * ka / (6.0 * n) + B * om_n)
    fg = n * B * om_g
    half = (0.5 * w * fn)[:, None] * ao[0]
    half = half + np.einsum("xi,xip->ip", 2.0 * w * fg * gn, ao[1:4])
    V = ao[0].T @ half
    return dict(ao=ao, c=c, n=n, gn=gn, F=F, T=T, fn=fn, fg=fg, V=V + V.T,
                E=np.sum(w * n * (BETA + 0.5 * F)))


def gradient_parts(mol, D, grid):
    pts, owner, w, dw = grid
    q = vv10(mol, D, pts, w)
    ao, c, n, gn = q["ao"], q["c"], q["n"], q["gn"]
    second = [[4, 5, 6], [5, 7, 8], [6, 8, 9]]

    def slope(p0, p1):
        """fn*grad n + fg*grad gamma from the functions p0..p1 only."""
        out = np.empty((3, len(pts)))
        s = slice(p0, p1)
        for y in range(3):
            dn = 2.0 * np.einsum("ip,ip->i", ao[1 + y][:, s], c[0][:, s])
            dgam = np.zeros(len(pts))
            for x in range(3):
                t = np.einsum("ip,ip->i", ao[second[x][y]][:, s], c[0][:, s])
                t += np.einsum("ip,ip->i", ao[1 + y][:, s], c[1 + x][:, s])
                dgam += 4.0 * gn[x] * t
            out[y] = q["fn"] * dn + q["fg"] * dgam
        return out

    nat = mol.natm
    basis, points = np.zeros((nat, 3)), np.zeros((nat, 3))
    moving = (slope(0, mol.nao) + n * q["T"].T) * w
    for a, (p0, p1) in enumerate(mol.aoslice_by_atom()[:, 2:4]):
        basis[a] = -slope(p0, p1) @ w
        points[a] = moving[:, owner == a].sum(1)
    weights = np.einsum("iax,i->ax", dw, n * (BETA + q["F"]))
    one_sided = np.einsum("iax,i->ax", dw, n * (BETA + 0.5 * q["F"]))
    return basis, points, weights, one_sided, q


def energy_direct(R, D, pts, w):
    """VV10 energy straight from its definition, for finite differences."""
    ao = molecule(R).eval_gto("GTOval_sph_deriv1", pts)
    n = np.einsum("ip,pq,iq->i", ao[0], D, ao[0], optimize=True)
    gn = 2.0 * np.einsum("xip,pq,iq->xi", ao[1:4], D, ao[0], optimize=True)
    om, ka = scales(n, (gn**2).sum(0))
    R2 = cdist(pts, pts, "sqeuclidean")
    g1 = om[:, None] * R2 + ka[:, None]
    g2 = g1.T
    phi = -3.0 / (2.0 * g1 * g2 * (g1 + g2))
    wn = w * n
    return BETA * wn.sum() + 0.5 * wn @ phi @ wn


def derivative(f, h):
    return (8.0 * (f(h) - f(-h)) - f(2 * h) + f(-2 * h)) / (12.0 * h)


def scf_solve(R, D):
    """Self-consistent Hartree-Fock plus VV10 on the coarse moving grid."""
    mol = molecule(R)
    S, eri = mol.intor("int1e_ovlp"), mol.intor("int2e")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    pts, _, w, _ = make_grid(R, COARSE)
    focks, errors = [], []
    for cycle in range(80):
        veff = np.einsum("pqrs,rs->pq", eri, D)
        veff = veff - 0.5 * np.einsum("prqs,rs->pq", eri, D)
        nl = vv10(mol, D, pts, w)
        fock = h + veff + nl["V"]
        err = fock @ D @ S
        err = err - err.T
        if cycle > 0 and abs(err).max() < 1e-8:
            E = np.sum(D * (h + 0.5 * veff)) + nl["E"] + mol.energy_nuc()
            levels, orbitals = eigh(fock, S)
            return E, D, levels, orbitals
        mixed = fock
        if cycle > 0:
            focks, errors = (focks + [fock])[-7:], (errors + [err])[-7:]
            m = len(focks)
            mat = -np.ones((m + 1, m + 1))
            mat[m, m] = 0.0
            mat[:m, :m] = [[np.sum(a * b) for b in errors] for a in errors]
            mat[:m, :m] /= np.sum(err * err)
            rhs = np.zeros(m + 1)
            rhs[m] = -1.0
            coef = np.linalg.solve(mat, rhs)[:m]
            mixed = sum(k * f for k, f in zip(coef, focks))
        occ = eigh(mixed, S)[1][:, :N_OCC]
        D = 2.0 * occ @ occ.T
    raise RuntimeError("self-consistency not reached")


# Uniform gas: the nonlocal energy per electron must vanish.
for n_test in (0.02, 0.7):
    om, ka = scales(n_test, 0.0)
    integral = quad(lambda x: 4 * np.pi * x**2 * n_test
                    * (-0.75) / (om * x**2 + ka) ** 3, 0, np.inf)[0]
    uniform = BETA + 0.5 * integral
    assert abs(uniform) < 1e-5 * BETA * 10

# Self-consistent reference on the coarse grid.
mol0 = molecule(R0)
start_D = np.asarray(scf.RHF(mol0).run().make_rdm1())
E_scf, D0, levels, orbitals = scf_solve(R0, start_D)
grid0 = make_grid(R0, COARSE)
pts0, owner0, w0, _ = grid0
basis, points, weights, one_sided, q0 = gradient_parts(mol0, D0, grid0)
half = basis + points
full = half + weights
E_direct = energy_direct(R0, D0, pts0, w0)
assert abs(E_direct - q0["E"]) < 1e-11

# Finite differences at fixed density matrix, three sets of moving objects.
offset0 = pts0 - R0[owner0]


def displaced_energy(R, mode):
    if mode == "full":
        pts, _, w, _ = make_grid(R, COARSE)
    elif mode == "half":
        pts, w = R[owner0] + offset0, w0
    else:
        pts, w = pts0, w0
    return energy_direct(R, D0, pts, w)


STEP = 5e-4
fd = {}
for mode in ("basis", "half", "full"):
    fd[mode] = np.zeros((3, 3))
    for a in range(3):
        for x in range(3):
            unit = np.zeros((3, 3))
            unit[a, x] = 1.0
            fd[mode][a, x] = derivative(
                lambda t: displaced_energy(R0 + t * unit, mode), STEP)
dev = {m: abs(fd[m] - g).max()
       for m, g in (("basis", basis), ("half", half), ("full", full))}
assert max(dev.values()) < 1e-8
one_sided_error = np.linalg.norm(half + one_sided - fd["full"])
assert one_sided_error > 1e-6

# Sum rules, and the slide of the whole molecule through a fixed grid.
slide = np.array([derivative(
    lambda t: displaced_energy(R0 + t * np.eye(3)[x], "basis"), STEP)
    for x in range(3)])
assert abs(slide - basis.sum(0)).max() < 1e-8
assert np.linalg.norm(basis.sum(0)) > 1e-7
for part in (full, half, weights, one_sided):
    assert abs(part.sum(0)).max() < 1e-10
shift = np.array([0.31, -0.17, 0.23])
rigid_change = displaced_energy(R0 + shift, "full") - E_direct
assert abs(rigid_change) < 1e-10

# Self-consistent gradient against differences of converged energies.
mf = scf.RHF(mol0)
hf_grad = mf.nuc_grad_method()
occupation = np.array([2.0] * N_OCC + [0.0] * (mol0.nao - N_OCC))
scf_gradient = (hf_grad.grad_elec(levels, orbitals, occupation)
                + hf_grad.grad_nuc(mol0) + full)
direction = np.array([[0.3, -0.5, 0.2], [0.6, 0.1, -0.4], [-0.2, 0.7, 0.5]])
direction /= np.linalg.norm(direction)
slope_fd = derivative(lambda t: scf_solve(R0 + t * direction, D0)[0], 2e-3)
slope_an = np.sum(scf_gradient * direction)
slope_half = np.sum((scf_gradient - weights) * direction)
assert abs(slope_fd - slope_an) < 1e-7
assert abs(scf_gradient.sum(0)).max() < 1e-7

# Grid refinement at the same density matrix.
rows = []
for size in GRIDS:
    grid = make_grid(R0, size)
    g, m, v, _, q = gradient_parts(mol0, D0, grid)
    rows.append(dict(size=size, npt=len(grid[0]), E=q["E"],
                     electrons=np.sum(grid[2] * q["n"]),
                     net=np.linalg.norm(g.sum(0)),
                     net_half=np.linalg.norm((g + m).sum(0)),
                     drop_all=np.linalg.norm(m + v),
                     drop_weights=np.linalg.norm(v)))
fine = rows[-1]
assert fine["net"] < 0.5 * rows[0]["net"]
assert fine["drop_all"] < 0.5 * rows[0]["drop_all"]
assert fine["drop_weights"] > 5.0 * fine["drop_all"]
assert max(r["net_half"] for r in rows) < 1e-10

# Continuum value of the weight term, cell gradients by differences.
local = grid[2] * q["n"] * (BETA + q["F"])
continuum = np.zeros((3, 3))
for a in range(3):
    own = np.full(len(grid[0]), a)
    for x in range(3):
        dx = 1e-4 * np.eye(3)[x]
        dp = (becke(R0, own, grid[0] + dx)[0]
              - becke(R0, own, grid[0] - dx)[0]) / 2e-4
        continuum[a, x] = local @ dp
continuum_gap = np.linalg.norm(continuum - v) / np.linalg.norm(v)
assert continuum_gap < 0.1  # finite quadrature of steep cell boundaries

to_mev = (constants.physical_constants["Hartree energy in eV"][0] * 1e3
          / (constants.physical_constants["Bohr radius"][0] * 1e10))
print("Water, 6-31G, Hartree-Fock + VV10; gradients in Eh/bohr")
for s, x in zip(SYMBOLS, R0):
    print(f"position {s} (bohr): {x[0]:.2f} {x[1]:.2f} {x[2]:.2f}")
print(f"C = {C_VV}, b = {B_VV}, beta = {BETA:.8f} Eh")
print(f"uniform-gas residual at n=0.7: {uniform:.1e} Eh")
print(f"coarse grid: {len(pts0)} points, shell limit {R_MAX} bohr")
print(f"self-consistent total energy: {E_scf:.8f} Eh")
print(f"VV10 energy, coarse grid: {q0['E']:.8f} Eh")
for name, part in (("basis G", basis), ("points M", points),
                   ("weights W", weights), ("full G+M+W", full)):
    for k, s in enumerate(SYMBOLS):
        x = part[k]
        print(f"{name} {s}{k}: {x[0]:.8f} {x[1]:.8f} {x[2]:.8f}")
x = basis.sum(0)
print(f"sum of G: {x[0]:.3e} {x[1]:.3e} {x[2]:.3e}")
print(f"slide FD: {slide[0]:.3e} {slide[1]:.3e} {slide[2]:.3e}")
print(f"|sum of G+M|: {np.linalg.norm(half.sum(0)):.1e}")
print(f"|sum of G+M+W|: {np.linalg.norm(full.sum(0)):.1e}")
print(f"max FD deviation G: {dev['basis']:.1e}")
print(f"max FD deviation G+M: {dev['half']:.1e}")
print(f"max FD deviation G+M+W: {dev['full']:.1e}")
print(f"error norm, weight derivative on one point: {one_sided_error:.3e}")
print(f"energy change, rigid shift with grid: {rigid_change:.1e} Eh")
print(f"SCF slope analytic: {slope_an:.8f}")
print(f"SCF slope from energies: {slope_fd:.8f}")
print(f"SCF slope without W: {slope_half:.8f}")
for r in rows:
    print(f"grid {r['size'][0]} radial x {2 * r['size'][1]**2} angular, "
          f"{r['npt']} points")
    print(f"  electrons {r['electrons']:.6f}, VV10 {r['E']:.8f} Eh")
    print(f"  net force norm: all dropped {r['net']:.3e}, "
          f"W dropped {r['net_half']:.1e}")
    print(f"  error norm: all dropped {r['drop_all']:.3e}, "
          f"W dropped {r['drop_weights']:.3e}")
print(f"continuum norm of W: {np.linalg.norm(continuum):.3e}")
print(f"relative gap to W on finest grid: {continuum_gap:.2e}")
print(f"coarse net force, all dropped: {rows[0]['net'] * to_mev:.3f} meV/A")
print(f"finest error, W dropped: {fine['drop_weights'] * to_mev:.3f} meV/A")
print("PASS")
```

It prints:

```
Water, 6-31G, Hartree-Fock + VV10; gradients in Eh/bohr
position O (bohr): 0.00 0.00 0.00
position H (bohr): 0.20 1.40 1.10
position H (bohr): -0.30 -1.50 1.10
C = 0.0093, b = 5.9, beta = 0.00497065 Eh
uniform-gas residual at n=0.7: 0.0e+00 Eh
coarse grid: 1152 points, shell limit 8.0 bohr
self-consistent total energy: -75.93917485 Eh
VV10 energy, coarse grid: 0.04360462 Eh
basis G O0: -0.00003620 -0.00006346 0.00090049
basis G H1: -0.00008265 -0.00065376 -0.00057591
basis G H2: 0.00012954 0.00066953 -0.00051742
points M O0: -0.00018163 0.00025347 0.00622376
points M H1: -0.00069060 -0.00473377 -0.00322028
points M H2: 0.00086154 0.00452799 -0.00281064
weights W O0: 0.00025012 -0.00005198 -0.00606744
weights W H1: 0.00062333 0.00488264 0.00317647
weights W H2: -0.00087345 -0.00483066 0.00289098
full G+M+W O0: 0.00003229 0.00013804 0.00105680
full G+M+W H1: -0.00014992 -0.00050490 -0.00061972
full G+M+W H2: 0.00011763 0.00036686 -0.00043708
sum of G: 1.069e-05 -4.768e-05 -1.928e-04
slide FD: 1.069e-05 -4.768e-05 -1.928e-04
|sum of G+M|: 8.1e-18
|sum of G+M+W|: 7.4e-18
max FD deviation G: 9.2e-14
max FD deviation G+M: 2.0e-14
max FD deviation G+M+W: 1.9e-14
error norm, weight derivative on one point: 2.345e-03
energy change, rigid shift with grid: -1.4e-17 Eh
SCF slope analytic: -0.02319824
SCF slope from energies: -0.02319824
SCF slope without W: -0.02067357
grid 12 radial x 32 angular, 1152 points
  electrons 9.990690, VV10 0.04360462 Eh
  net force norm: all dropped 1.989e-04, W dropped 8.1e-18
  error norm: all dropped 4.433e-04, W dropped 1.018e-02
grid 20 radial x 72 angular, 4320 points
  electrons 9.994692, VV10 0.04353106 Eh
  net force norm: all dropped 7.343e-05, W dropped 1.8e-18
  error norm: all dropped 1.474e-04, W dropped 1.011e-02
grid 30 radial x 128 angular, 11520 points
  electrons 10.000275, VV10 0.04358160 Eh
  net force norm: all dropped 4.889e-05, W dropped 1.2e-17
  error norm: all dropped 4.451e-05, W dropped 1.005e-02
continuum norm of W: 1.004e-02
relative gap to W on finest grid: 8.80e-04
coarse net force, all dropped: 10.230 meV/A
finest error, W dropped: 516.664 meV/A
PASS
```
